# When Remote Bands Put False Propagating States in a Two-Band Gap

Q: I am computing a quantum well with a conduction band and a light-hole band, and I find states deep in the gap that oscillate on the scale of an atom. I am told that a remote-band term has the wrong sign. Which term is meant, and where does it come from?

A: Take the wavevector $k$ along the growth axis and no in-plane motion. The two band edges are $E_c$ and $E_v$, with $E_g=E_c-E_v>0$. The momentum operator couples the edge states to each other and to all other bands. Remove the others by second-order perturbation theory. The conduction band then acquires a term $Ak^2$ with

$$A=\frac{\hbar^2}{2m_0}+\frac{\hbar^2}{m_0^2}\sum_r\frac{|p_{cr}|^2}{E_c-E_r}.$$

The first part is the free-electron energy. Remote bands above $E_c$ push the band down and contribute negatively; those below contribute positively. The valence band has a similar coefficient $B$, with $c$ replaced by $v$. The model is

$$H(k)=\begin{pmatrix}E_c+Ak^2&iPk\\-iPk&E_v+Bk^2\end{pmatrix},$$

with $P$ real and positive. At this order two things are dropped: the energy dependence of the denominators, and a $k^2$ term coupling $c$ to $v$ through remote bands. The latter vanishes if the two edge states have opposite parity, because an odd operator cannot connect one remote state of definite parity to both.

Q: Why should a second-order correction create a new solution? It ought to change the masses slightly.

A: It does so at small $k$. But the model is then solved at all $k$, and there the correction dominates: the diagonal grows as $k^2$, the coupling only as $k$. To see the consequence, fix an energy in the gap and define

$$u=E-E_v>0,\qquad v=E_c-E>0,\qquad u+v=E_g,\qquad q=k^2.$$

The determinant of $H-E$ must vanish:

$$(v+Aq)(-u+Bq)-P^2q=0.$$

The product of the off-diagonal elements is $(iPk)(-iPk)=P^2q$, which explains the last sign. Multiplying out gives

$$ABq^2+(Bv-Au-P^2)q-uv=0. \tag{1}$$

If both $k^2$ coefficients are set to zero, $A=B=0$, this is $q=-uv/P^2$, one negative $q$ and hence one pair of imaginary wavevectors, $k=\pm i\sqrt{uv}/P$. That is ordinary evanescent decay in a gap. With $AB\neq0$ there is a second root, and the question is whether it can be positive.

Q: Then tell me when it is. I would guess that a negative $A$ is bad, since it bends the conduction band downwards.

A: The guess is incomplete. Suppose first that $A$ and $B$ have the same sign. The product of the two roots of (1) is

$$q_1q_2=-\frac{uv}{AB}<0.$$

Two complex-conjugate roots would have a positive product, so the roots are real, and one is positive. This happens at every energy inside the gap. If both coefficients are negative, both bands fall at large $k$, and the upper one must cross the gap. If both are positive, both bands rise, and the lower one crosses it. A positive $A$ is therefore no protection when $B$ is also positive.

Q: And if the signs differ?

A: There are two arrangements. Take first $A\ge0\ge B$. For real $k$, $q\ge0$, so $v+Aq>0$ and $-u+Bq<0$. Their product is negative, and $-P^2q$ cannot raise it to zero. No propagating solution exists.

One can also ask what replaces it. For $A>0>B$, write $B=-|B|$. The discriminant of (1) is

$$\begin{aligned}D&=(Au+|B|v+P^2)^2-4A|B|uv\\&=(Au-|B|v)^2+2P^2(Au+|B|v)+P^4>0.\end{aligned}$$

Both $q$ are thus real, and we have just shown that neither is positive or zero. All four $k$ are purely imaginary. If one coefficient vanishes, (1) is linear and leaves a single imaginary pair.

Q: What about the opposite arrangement, $A\le0\le B$? Now the conduction diagonal falls, the valence diagonal rises, and they cross. Surely that fills the gap.

A: The diagonals cross, but the coupling repels the bands, and the gap can survive. Put $A=-\alpha$ and $B=\beta$ with $\alpha,\beta\ge0$. For $\alpha\beta>0$, multiply (1) by $-1$:

$$\alpha\beta q^2-(\alpha u+\beta v-P^2)q+uv=0.$$

The product of the roots is positive. Positive roots therefore require a positive sum and a nonnegative discriminant, which together read

$$\alpha u+\beta v-P^2\ge2\sqrt{\alpha\beta uv}.$$

Moving the right side over completes a square:

$$\left(\sqrt{\alpha u}-\sqrt{\beta v}\right)^2\ge P^2.$$

A clean gap needs the reverse inequality at every $0<u<E_g$. With $v=E_g-u$, the bracket increases steadily from $-\sqrt{\beta E_g}$ to $\sqrt{\alpha E_g}$. Its largest square is approached at one of the ends, which the open gap excludes. The condition is therefore

$$P^2\ge E_g\max(\alpha,\beta). \tag{2}$$

If $\alpha=0$, equation (1) becomes $(\beta v-P^2)q=uv$. A positive root exists when $\beta v>P^2$, and avoiding this for all $v<E_g$ gives $P^2\ge\beta E_g$, in agreement with (2). The case $\beta=0$ follows by exchanging the roles of the bands.

So the gap is free of real-$k$ solutions if and only if either $A\ge0\ge B$, or $A\le0\le B$ and (2) holds. For a valence term $B<0$, the requirement is $A\ge0$, which is the sign condition you were told about.

Q: A classification with square roots is easy to get wrong at one sign. Was it confronted with the bands themselves?

A: Yes. For 1500 random parameter sets, kept away from the boundaries of the criterion, the eigenvalues of $H(k)$ were scanned over real $k$ to see whether a band entered the gap. All agreed with the criterion: 766 sets had equal signs, 369 had $A>0>B$, and the remainder had $A<0<B$, of which 191 were clean and 174 were not.

Q: Condition (2) is awkward. I know masses, not $\alpha$ and $\beta$.

A: The masses remove it. Close to $E_c$ we have $u\simeq E_g$, so to first order in $q$ the determinant gives $v+Aq=-P^2q/E_g$. Close to $E_v$, $v\simeq E_g$ and $-u+Bq=P^2q/E_g$. Since $v=E_c-E$ and $u=E-E_v$,

$$E\simeq E_c+\left(A+\frac{P^2}{E_g}\right)k^2,\qquad E\simeq E_v+\left(B-\frac{P^2}{E_g}\right)k^2.$$

An electron-like conduction edge needs the first bracket positive; a hole-like valence edge needs the second negative. In the arrangement $A\le0\le B$ these say $\alpha<P^2/E_g$ and $\beta<P^2/E_g$, so (2) is satisfied. With physical edge curvatures, the entire criterion becomes

$$AB\le0. \tag{3}$$

Q: That is compact, but it still contains quantities I do not measure directly.

A: Let $m_c$ and $m_l$ be the positive edge masses in units of $m_0$. Measure $A$ and $B$ in units of $\hbar^2/2m_0$, calling the results $a$ and $b$, and define the two-band Kane energy $K=2m_0P^2/\hbar^2$. The curvatures just found give

$$a=\frac1{m_c}-\frac K{E_g},\qquad b=-\frac1{m_l}+\frac K{E_g}. \tag{4}$$

Both are positive if $1/m_l<K/E_g<1/m_c$. Both are negative if $1/m_c<K/E_g<1/m_l$. At fixed gap and masses, false propagating states therefore occur when $K/E_g$ lies strictly between the two inverse masses.

Q: Is that window wide enough to matter in a real material?

A: Take rough values for InGaAs lattice-matched to InP: $E_g=0.75$ eV, $m_c=0.043$, $m_l=0.052$. The inverse masses are 23.256 and 19.231, so the window runs from $0.75\times19.231=14.42$ eV to $0.75\times23.256=17.44$ eV.

The Kane energy usually quoted for the bulk is larger than $K$. For $k$ along $z$, the momentum operator couples the conduction band to the $p_z$-like orbital, and the light-hole edge state contains that orbital with weight $2/3$. The full energy is therefore $3K/2$, and its window is 21.6 to 26.2 eV. A rough value of 25 eV for this alloy lies inside. This window is a property of the two-band model, not of the alloy: a model with the split-off band explicit has different $k^2$ coefficients and a different window.

With that value $K=25\times2/3=16.667$ eV and $K/E_g=22.222$. Equation (4) gives $a=23.256-22.222=1.034$ and $b=22.222-19.231=2.991$. Both are positive, so the lower band turns up and crosses the gap.

Q: At what wavevector? If it is very large, perhaps I can ignore it.

A: At $E=E_c$ we have $v=0$ and $u=E_g$, and (1) factors as $q(ABq-AE_g-P^2)=0$. At $E=E_v$ it factors as $q(ABq+BE_g-P^2)=0$. Dropping the physical root $q=0$ and inserting the edge masses,

$$k_c^2=\frac{E_g/m_c}{(\hbar^2/2m_0)ab},\qquad k_v^2=\frac{E_g/m_l}{(\hbar^2/2m_0)ab}. \tag{5}$$

With $\hbar^2/2m_0=0.0381$ eV nm$^2$,

$$k_c=\sqrt{\frac{0.75\times23.256}{0.0381\times1.034\times2.991}}=12.2\ \mathrm{nm}^{-1},$$

and likewise $k_v=11.1$ nm$^{-1}$. For a lattice constant of about 0.59 nm the zone edge $2\pi/a_0$ is just under 11 nm$^{-1}$. The root lies beyond it, where an expansion about the zone centre has no claim to describe the crystal.

Equation (5) also shows how the trouble begins. As $a$ or $b$ tends to zero from inside the window, the root goes to infinity. A calculation with limited resolution may therefore miss it near the window's edges.

Q: Then I simply keep a coarse resolution. Why change the parameters?

A: In a plane-wave calculation a cutoff can hide the root, but the answer then depends on the cutoff. Consider an 8 nm well in a 20 nm period. The InAlAs barriers have rough values: gap 1.45 eV, masses 0.075 and 0.090, and offsets of 0.50 eV in the conduction band and 0.20 eV in the valence band. $P$ is the same in both layers. With $K=16.667$ eV, a cutoff of 6 nm$^{-1}$ gives no state in the well's gap, 20 nm$^{-1}$ gives 3, and 40 nm$^{-1}$ gives 8. Refinement does not remove the false states; it brings them in, as the short waves become resolved.

At the highest cutoff these states have root-mean-square wavevectors between 17.9 and 24.5 nm$^{-1}$, above the bulk-well root. The barrier also has two positive remote terms, since $16.667/1.45$ lies between $1/0.090$ and $1/0.075$. Its $b$ is small, which by (5) puts its false root at larger $k$.

Q: What would you change instead?

A: Keep the gap and masses and lower $K$ to 14 eV. Then $K/E_g=18.667$, and (4) gives $a=4.589$ and $b=-0.564$. In the barrier the same $K$ gives $a=3.678$ and $b=-1.456$. Both layers satisfy $A\ge0\ge B$.

At midgap in the well material the wavevectors are $\pm0.482i$ and $\pm12.7i$ nm$^{-1}$. The first pair is the physical decay; with $K=16.667$ eV it was $\pm0.481i$, almost unchanged. The second pair decays within $1/12.7=0.08$ nm. It has no atomic meaning either, but it does not propagate.

Q: You proved this for a uniform crystal. At an interface $A$ and $B$ jump. Why should a false state not appear there?

A: Replace $k$ by $-i\,d/dz$ and order the $k^2$ terms as $-\frac{d}{dz}A\frac{d}{dz}$ and $-\frac{d}{dz}B\frac{d}{dz}$, with $P$ uniform. Let $f$ and $g$ be the conduction and valence envelopes. The equations are

$$\begin{aligned}(E_c-E)f-(Af')'+Pg'&=0,\\-Pf'+(E_v-E)g-(Bg')'&=0.\end{aligned}$$

Multiply the first by $f^*$ and the second by $-g^*$, add, and integrate. For periodic boundaries or hard walls, integration by parts leaves no boundary term:

$$\begin{aligned}0=\int\big[&(E_c-E)|f|^2+A|f'|^2+(E-E_v)|g|^2\\&-B|g'|^2+P(f^*g'+g^*f')\big]dz.\end{aligned}$$

The real part of $f^*g'+g^*f'$ is that of $(f^*g)'$, a total derivative, which integrates to zero. If $A(z)\ge0\ge B(z)$ everywhere, and $E$ lies above every $E_v(z)$ and below every $E_c(z)$, the rest is positive unless $f=g=0$. No state exists in the common gap.

The argument also holds in a finite basis that obeys the boundary conditions, provided $f$ and $g$ are expanded separately: $(f,-g)$ then belongs to the same space as $(f,g)$. The well confirms it: with $K=14$ eV there are no gap states at cutoffs of 6, 20 or 40 nm$^{-1}$.

Q: But you altered a material parameter to suit the mathematics. What happened to the levels I care about?

A: At a cutoff of 6 nm$^{-1}$, where both sets can be compared without false states, the lowest electron level is 0.8181 eV for $K=14$ eV and 0.8196 eV for $K=16.667$ eV, measured from the well's valence edge. The shift is 1.5 meV at fixed masses. The highest light-hole level moves from $-42.4$ to $-42.9$ meV. For the safe set, raising the cutoff to 40 nm$^{-1}$ changes the electron level by only 0.04 meV.

There is a price elsewhere. The squared momentum matrix element between the edge states is proportional to $K$, so an interband strength computed from that element alone falls by $1-14/16.667=16\%$. In a well, band mixing and the terms in $A$ and $B$ alter this figure somewhat. The small level shift is not evidence that optical strength is equally insensitive.

Q: By (3) I could raise $K$ above the window instead. Then the strength would not fall.

A: You would have to clear the barrier's window as well, which runs from $1.45/0.090=16.11$ eV to $1.45/0.075=19.33$ eV. Above both windows each bulk gap would be clean, but a hard wall would expose a different defect. Put a hard wall at $z=0$ with material at $z>0$, and try envelopes proportional to $e^{-\lambda z}$ with amplitude ratio $\rho=g/f$. The two equations become

$$A\lambda^2+P\rho\lambda-v=0,\qquad B\lambda^2-\frac P\rho\lambda+u=0.$$

To make both envelopes vanish at the wall, we must subtract two decaying solutions with the same $\rho$. Both decay constants then solve both quadratics, so the coefficients are proportional:

$$\frac AB=-\rho^2=-\frac vu.$$

For $A=-\alpha<0$ and $B=\beta>0$ this gives $v/u=\alpha/\beta$. With $u+v=E_g$,

$$E=E_v+\frac{\beta}{\alpha+\beta}E_g. \tag{6}$$

It remains to check that both solutions decay. The first quadratic, divided by $-\alpha$, gives

$$\lambda_1+\lambda_2=\frac{P\rho}{\alpha},\qquad\lambda_1\lambda_2=\frac v\alpha=\frac{E_g}{\alpha+\beta}.$$

Choosing $\rho=+\sqrt{\alpha/\beta}$ makes both positive, so both $\lambda$ have positive real parts. If they coincide, the difference of exponentials becomes $ze^{-\lambda z}$. A bound state sits in the gap for any $P>0$. For $A>0>B$ the product would be $-v/A<0$, so one solution would grow, in accord with the theorem above.

For $K=20$ eV, $a=-3.411$ and $b=7.436$, and (6) gives $E=0.75\times7.436/10.847=0.514$ eV. A 30 nm box with hard walls has two gap states, both at 0.514 eV, one for each wall. In the same box the set with $K=14$ eV has none. Equation (6) is derived for a hard wall; whether a finite barrier also binds such a state must be examined separately. For a material whose real bands are not inverted, such a wall state is an artefact of the continued $k^2$ terms.

Q: How far would a real device depart from all this?

A: The parameters are rough, and the calculated transition, about 0.86 eV or 1.4 $\mu$m, joins the electron level to the light-hole level. It is not a prediction of the absorption edge: heavy holes, excitons and in-plane motion are absent. At 300 K the thermal in-plane wavevector is about 0.17 nm$^{-1}$, where the conduction band couples to the heavy hole by about 108 meV. The corresponding second-order size is $108^2/750\simeq16$ meV. This is not an extra shift. For in-plane motion the heavy hole supplies three quarters of the term $K/E_g$ in $1/m_c$, so the 16 meV is its share of the 26 meV kinetic energy that $m_c$ already fixes. It shows that a model used at finite in-plane wavevector needs the heavy hole.

The split-off band is hidden in $A$. For a splitting of 0.33 eV it contributes $(K/2)/(E_g+0.33)=7/1.08=6.48$ to $a=4.589$. At the energy of the confined electron this part is 6.10, so the neglected energy dependence does not reverse the sign. But a model that treats the split-off band explicitly must remove 6.48 from $a$, leaving $-1.89$. In that model $a=1/m_c-K/E_g-(K/2)/(E_g+0.33)$ changes sign already at $K=12.9$ eV, and the valence terms form a matrix. Its sign condition must be examined afresh. Neither the two-band window nor the proof of safety for $K=14$ eV carries over.

Q: And if the temperature or the bias changes?

A: If $A$, $B$ and $P$ are held fixed while the gap changes, their signs stay the same and the masses change. If instead one refits with the same masses and $K=14$ eV at a gap of 0.80 eV, one obtains $a=5.76$ and $b=-1.73$, still safe. That is the direction of cooling. Heating narrows the gap, and with the same masses and $K$ $b$ becomes positive below $14\times0.052=0.728$ eV, so false states return. They persist down to $14\times0.043=0.602$ eV, where $a$ changes sign as well. When refitting, choose $K$ for the smallest gap you need.

An electric field tilts both edges. At 0.1 MV/cm the drop is 0.2 eV over one 20 nm period, which leaves a common gap of at least $0.75-0.20=0.55$ eV if that period is treated as a region with hard walls. In a longer stack, once the drop between two wells exceeds the well's gap, no common gap remains and the theorem says nothing. Real interband tunnelling is then possible. Its leading semiclassical factor in the well material is $\exp[-(2/F)\int\kappa\,dE]$, with $F$ the energy drop per length and $\kappa$ the slower decay constant. The exponent is about 57 here and scales as $1/F$. In the stack the path of $E_g/F=75$ nm also crosses barriers, which makes it larger. Direct tunnelling is therefore negligible at this field; tunnelling assisted by defects is outside the model. The values for each case are collected in the numerical output.

## Table of computed values

```
Random criterion tests: {'same sign': 766, 'safe': 369, 'inverted clean': 191, 'inverted bad': 174}
hbar^2/(2 m0) = 0.038100 eV nm^2
Well: gap 0.75 eV, mc 0.043 m0, ml 0.052 m0
Barrier: gap 1.45 eV, mc 0.075, ml 0.090 m0
Offsets: conduction 0.50 eV, valence 0.20 eV
Well width 8.0 nm, period 20.0 nm
1/mc = 23.256, 1/ml = 19.231 (1/m0)
Spurious two-band Kane window: 14.423 to 17.442 eV
Same window, full Kane energy (x 3/2): 21.635 to 26.163 eV
safe: Kane 14.000 eV, A 4.589, B -0.564 hbar^2/2m0
  midgap k (1/nm): 0.000-0.482i, 0.000+0.482i, 0.000-12.701i, 0.000+12.701i
spurious: Kane 16.667 eV, A 1.034, B 2.991 hbar^2/2m0
  midgap k (1/nm): -11.640+0.000i, 0.000-0.481i, 0.000+0.481i, 11.640+0.000i
inverted: Kane 20.000 eV, A -3.411, B 7.436 hbar^2/2m0
  midgap k (1/nm): -0.000-0.485i, -0.000+0.485i, 0.000-4.031i, 0.000+4.031i
Spurious k at Ec: 12.168 1/nm; at Ev: 11.065 1/nm
Zone edge 2 pi/a for a = 0.587 nm: 10.704 1/nm
Hard-wall false state: formula 0.51416 eV
Hard-wall false states, 30 nm box (eV): 0.51415, 0.51416
Safe barrier: A 3.678, B -1.456 hbar^2/2m0
Well, safe, cutoff 6 1/nm: 0 states in gap
Well, safe, cutoff 20 1/nm: 0 states in gap
Well, safe, cutoff 40 1/nm: 0 states in gap
Well, spurious, cutoff 6 1/nm: 0 states in gap
Well, spurious, cutoff 20 1/nm: 3 states in gap
Well, spurious, cutoff 40 1/nm: 8 states in gap
False well states: rms k 17.91 to 24.52 1/nm
Safe well, cutoff 6: c1 0.81813, lh1 -0.04241 eV
Safe well, cutoff 20: c1 0.81809, lh1 -0.04239 eV
Safe well, cutoff 40: c1 0.81809, lh1 -0.04238 eV
Spurious parameters, cutoff 6: c1 0.81964, lh1 -0.04293 eV
Safe c1-lh1 transition: 0.86047 eV = 1440.9 nm
Split-off energy used: 0.33 eV
Split-off part of A: 6.481 at Ec, 6.097 at c1 (hbar^2/2m0)
A without split-off part: -1.892 hbar^2/2m0
300 K: kT 25.85 meV, in-plane k 0.1708 1/nm
Heavy-hole coupling there: 108.04 meV; second-order size 15.56 meV
Gap 0.80 eV, same masses and Kane energy: A 5.756, B -1.731 hbar^2/2m0
Field 0.10 MV/cm: drop 80.0 meV per well, 200.0 meV per period
Common gap left over one period: 0.550 eV
Interband tunnelling exponent: 56.78; factor 2.18e-25
```
